# Inert marker displacement and the diffusion fluxes in silicide growth

Suppose a metal film reacts with silicon and the thickness of the compound between them is measured as a function of time. The data cannot say which element moved. In the model treated below, two sets of transport coefficients, one with metal as the main carrier of growth and one with silicon, both give 335 Å of compound after one hour. An inert marker at the original contact separates the cases: it moves toward the metal in the first and toward the silicon in the second.

The marker can also be misread. Its displacement depends on what is held fixed, and on the volume change when the compound forms. In the same model, measuring the displacement from the free surface as if that surface had stayed at rest turns a true flux ratio of 6.0 into an apparent 9.6. What is needed is a relation between displacement and fluxes in which the reference frame and the volumes are explicit.

## Geometry, frames and volumes

A flat layer of the compound $M_aS_b$ grows between silicon, below, and the metal $M$, above; $S$ denotes silicon. The $z$ axis points from silicon to metal. Its origin is the original contact, and it is fixed to the unreacted silicon deep in the substrate. This is the substrate frame.

The volume per atom is $V_M$ in the metal and $V_S$ in the silicon, and $\Omega$ is the volume per formula unit of compound. Multiplying each by Avogadro's number gives the molar volumes. All three are constant, and the compound has a fixed composition, so its atomic concentrations are

$$c_M=\frac{a}{\Omega},\qquad c_S=\frac{b}{\Omega}.$$

No additivity is assumed: $\Omega$ may differ from $aV_M+bV_S$. The film is bonded to a substrate of fixed area, so every volume change appears along $z$. There are no voids, no atoms are lost, and neither end phase dissolves the other element.

The lattice frame is the one in which the compound lattice at the marker is at rest. In it, $j_M$ is the net number of metal atoms crossing unit area per unit time toward silicon, and $j_S$ is the corresponding number of silicon atoms toward the metal. Both are positive in their own direction of travel, so the fluxes along $+z$ are $-j_M$ and $+j_S$. The marker is thin, moves with the lattice and does not disturb the fluxes. The numbers of atoms that have crossed it per unit area are

$$N_M=\int_0^t j_M\,dt',\qquad N_S=\int_0^t j_S\,dt'.$$

The compound has total thickness $L$, of which $x_S$ lies between silicon and marker. The marker position is $z_m$, with $z_m=0$ at the start. The relations below contain no physical constants, so they read the same in atomic units as in any other consistent set.

## First derivation: counting atoms on each side

At the start there is no metal below the marker. All metal found there later has crossed it, so the net number per area is $N_M$. Silicon dissolves no metal, so these atoms are all in the compound below the marker, which holds $ax_S/\Omega$ of them:

$$\frac{a x_S}{\Omega}=N_M\quad\Longrightarrow\quad x_S=\frac{\Omega N_M}{a}. \tag{1}$$

The same count for silicon above the marker, where the compound thickness is $L-x_S$, gives

$$\frac{b(L-x_S)}{\Omega}=N_S\quad\Longrightarrow\quad L-x_S=\frac{\Omega N_S}{b}. \tag{2}$$

Metal that moves therefore builds compound on the silicon side of the marker, and silicon that moves builds it on the metal side. Adding (1) and (2),

$$L=\Omega\left(\frac{N_M}{a}+\frac{N_S}{b}\right). \tag{3}$$

To place the marker in the substrate frame, we need the amount of silicon consumed. Of the silicon originally below the marker, $N_S$ atoms per area have left across it. A further $bx_S/\Omega=bN_M/a$ have stayed below but now belong to the compound. Each removes a volume $V_S$ from the silicon crystal, so the silicon/compound interface lies at

$$z_1=-V_S\left(N_S+\frac{b}{a}N_M\right)=-bV_S\left(\frac{N_S}{b}+\frac{N_M}{a}\right)=-\beta L,\qquad \beta=\frac{bV_S}{\Omega}. \tag{4}$$

The last form uses (3). The number $\beta$ is the thickness of silicon consumed per thickness of compound formed. The marker lies a distance $x_S$ above this interface:

$$z_m=x_S-\beta L. \tag{5}$$

Inserting (1) and the first form of (4),

$$z_m=\frac{\Omega N_M}{a}-\frac{bV_S N_M}{a}-V_SN_S=\frac{\Omega-bV_S}{a}\,N_M-V_SN_S. \tag{6}$$

This is the required relation. If the volumes are additive, $\Omega-bV_S=aV_M$, and it reduces to

$$z_m=V_MN_M-V_SN_S\qquad(\Omega=aV_M+bV_S). \tag{7}$$

The signs have a direct meaning. Silicon leaving from below the marker lets it sink. Metal arriving below it lifts it, provided $\Omega>bV_S$, that is, provided the compound takes more room than the silicon it consumes; additive volumes always satisfy this.

### Where the free surface goes

The same inventory applies to the metal. Above the marker, $N_M$ metal atoms have left and $a(L-x_S)/\Omega=aN_S/b$ have entered the compound. The remaining metal is thinner than the original film by

$$V_M\left(N_M+\frac{a}{b}N_S\right)=\alpha L,\qquad \alpha=\frac{aV_M}{\Omega}.$$

The stack has lost $\beta L$ of silicon and $\alpha L$ of metal and gained $L$ of compound, so the surface moves by

$$z_{\rm surf}=(1-\alpha-\beta)L. \tag{8}$$

It stays at rest during growth only if $\alpha+\beta=1$, which is the additive-volume condition. The depth of the marker below the surface changes by

$$z_{\rm surf}-z_m=(1-\alpha)L-x_S. \tag{9}$$

Equation (9) is the one to use when depth is measured from the surface; (5) applies when position is referred to the substrate.

## Second derivation: balances at the moving interfaces

Now follow velocities instead of totals. Let $z_1$ and $z_2$ be the positions of the silicon/compound and compound/metal interfaces, $v$ the velocity of the compound lattice, and $w$ that of the unreacted metal film, all in the substrate frame. A dot denotes a time derivative. Here we assume that lattice sites are created or removed only at the two interfaces. The compound then moves as a rigid body with a single $v$.

The rigid motion also makes the lattice-frame fluxes uniform. Since the concentrations are constant, conservation of each element requires its total flux in the substrate frame to be independent of $z$:

$$\frac{\partial}{\partial z}(c_Mv-j_M)=0,\qquad \frac{\partial}{\partial z}(c_Sv+j_S)=0. \tag{10}$$

With $v$ uniform, $j_M$ and $j_S$ are uniform too, and the fluxes at the marker are those at the interfaces.

An interface stores no atoms. Seen from the interface, the flux of each element must therefore be the same on both sides. A phase moving at velocity $u$ carries a flux $c(u-\dot z_1)$ relative to the lower interface, to which any diffusion flux is added.

For metal at the lower interface, the silicon side contributes nothing:

$$0=c_M(v-\dot z_1)-j_M\quad\Longrightarrow\quad v-\dot z_1=\frac{\Omega j_M}{a}. \tag{11}$$

For silicon there, the substrate is at rest and has concentration $1/V_S$:

$$-\frac{\dot z_1}{V_S}=c_S(v-\dot z_1)+j_S=\frac{b}{a}j_M+j_S, \tag{12}$$

where (11) was used in the last step. Hence

$$\dot z_1=-V_S\left(\frac{b}{a}j_M+j_S\right). \tag{13}$$

At the upper interface the metal contains no silicon, so

$$c_S(v-\dot z_2)+j_S=0\quad\Longrightarrow\quad \dot z_2-v=\frac{\Omega j_S}{b}. \tag{14}$$

Adding (11) and (14) gives the growth rate,

$$\dot L=\dot z_2-\dot z_1=\Omega\left(\frac{j_M}{a}+\frac{j_S}{b}\right). \tag{15}$$

The marker moves with the lattice, so its velocity is $v$. From (11) and (13),

$$\dot z_m=v=\frac{\Omega j_M}{a}-V_S\left(\frac{b}{a}j_M+j_S\right)=\frac{\Omega-bV_S}{a}\,j_M-V_Sj_S. \tag{16}$$

Integrating from $z_m=0$ at constant volumes gives (6) again.

The remaining balance, metal at the upper interface, fixes the film velocity:

$$\frac{w-\dot z_2}{V_M}=c_M(v-\dot z_2)-j_M=-\frac{a}{b}j_S-j_M.$$

Since $\dot z_2=\dot L+\dot z_1=(1-\beta)\dot L$ and the right side equals $-a\dot L/\Omega$, we obtain $w=(1-\alpha-\beta)\dot L$, the time derivative of (8).

### Why thickness alone does not identify the mover

The upward fluxes in the substrate frame are $J_M=c_Mv-j_M$ and $J_S=c_Sv+j_S$. By (11), $j_M=c_M(v-\dot z_1)$, and by (14), $j_S=c_S(\dot z_2-v)$. The lattice velocity cancels:

$$J_M=c_M\dot z_1=-\frac{a}{\Omega}\beta\dot L,\qquad J_S=c_S\dot z_2=\frac{b}{\Omega}(1-\beta)\dot L. \tag{17}$$

These fluxes depend on the growth rate, the composition and the volumes, but not on how growth is divided between $j_M$ and $j_S$. For a given growth rate, stoichiometry and the volumes already decide how much of each element must pass a plane in the compound that is fixed to the substrate. The division appears in $v$, which the marker reveals.

## From displacement back to fluxes

Define the marker fraction $f=x_S/L$. Equation (5) gives

$$f=\frac{z_m}{L}+\beta. \tag{18}$$

From (1) and (2), $N_M=afL/\Omega$ and $N_S=b(1-f)L/\Omega$, so

$$\frac{N_M}{N_S}=\frac{a}{b}\,\frac{f}{1-f}. \tag{19}$$

If $j_M/j_S$ has been constant, it equals this ratio. If it has changed, $f$ is the average share of growth below the marker, with each stage weighted by the thickness it added, not by its duration. The current fluxes then follow from derivatives:

$$j_M=\frac{a}{\Omega}\dot x_S,\qquad j_S=\frac{b}{\Omega}(\dot L-\dot x_S).$$

The current share of growth below the marker is $dx_S/dL=d(fL)/dL=f+L\,df/dL$. A single measurement of $f$ supplies the first term but not the second.

Three cases fix the scale:

- If silicon alone moves, $f=0$ and $z_m=-\beta L$. The marker stays at the silicon/compound interface and sinks with it.
- If metal alone moves, $f=1$ and $z_m=(1-\beta)L$. The marker stays at the compound/metal interface.
- If the marker is stationary in the substrate frame, $f=\beta$ and

$$\frac{j_M}{j_S}=\frac{a}{b}\frac{\beta}{1-\beta}=\frac{aV_S}{\Omega-bV_S}. \tag{20}$$

A stationary marker thus does not in general mean equal fluxes. For additive volumes, (20) becomes $V_S/V_M$: equal volumes of the elements cross, not equal numbers. Equation (20) needs $\Omega>bV_S$. Otherwise neither carrier can lift the marker. This case occurs in practice: disilicides such as NiSi$_2$, CoSi$_2$ and CrSi$_2$ have $\Omega$ somewhat below $2V_S\approx40$ Å$^3$, so the marker sinks in the substrate frame even if metal alone moves. In general the sign of $z_m$ is that of $f-\beta$, not of $f-\tfrac12$: for $\tfrac12<f<\beta$ metal carries most of the growth and the marker still moves toward the silicon.

The relations also cover a marker that starts inside an existing compound layer, provided changes replace totals. The metal below it increases by $\Delta N_M$, so $\Delta x_S=\Omega\Delta N_M/a$ and $\Delta z_m=\Delta x_S-\beta\Delta L$.

## Two growth laws

Neither derivation needed a law for the fluxes. If diffusion through the layer controls growth, the interfaces remain close to local equilibrium and the temperature is constant, a simple model is $j_M=K_M/L$ and $j_S=K_S/L$, with constant $K_M$ and $K_S$. Then (15) gives

$$L\dot L=\Omega\kappa,\qquad \kappa=\frac{K_M}{a}+\frac{K_S}{b},$$

and integration from thickness $L_0$ yields

$$L^2=L_0^2+2\Omega\kappa t. \tag{21}$$

For $L_0=0$ the marker fraction is constant, $f=(K_M/a)/\kappa$, and $z_m=(f-\beta)L$ grows as $\sqrt t$.

If interface reactions instead hold both fluxes constant in time, (15) gives linear growth and (16) a constant marker velocity. For $L_0=0$ the fraction is again constant. A constant $f$ therefore does not establish diffusion control; the time dependence of $L$ is needed for that.

## A worked model

Take a compound with $a=2$, $b=1$, $V_M=11$ Å$^3$, $V_S=20$ Å$^3$ and $\Omega=39$ Å$^3$. These are round model values, not those of a named material. The separate elements occupy $2(11)+20=42$ Å$^3$, so each formula unit contracts by 3 Å$^3$. The film is initially 400 Å thick, $K_M=0.6$ and $K_S=0.1$ atoms Å$^{-1}$ s$^{-1}$, and growth lasts 3600 s from $L_0=0$.

Here $\kappa=0.6/2+0.1=0.4$ atoms Å$^{-1}$ s$^{-1}$, so

$$L=\sqrt{2(39)(0.4)(3600)}=335.1\ \text{Å},\qquad f=\frac{0.3}{0.4}=0.75.$$

The thickness corresponds to 633.3 bohr. The compound below the marker is $x_S=0.75\,(335.1)=251.4$ Å thick, leaving 83.8 Å above it. With $\beta=20/39=0.513$, the silicon interface has receded to $-171.9$ Å, and

$$z_m=251.4-171.9=79.5\ \text{Å},$$

or 150.2 bohr, toward the metal.

The atom counts give the same result. From (1) and (2), $N_M=2(251.4)/39=12.89$ and $N_S=83.8/39=2.148$ atoms Å$^{-2}$. Then (6) gives $\tfrac{19}{2}(12.89)-20(2.148)=79.5$ Å. The additive formula (7) would give 98.8 Å. The excess of 19.3 Å is the neglected contraction, 3 Å$^3$ times $N_M/2$.

To recover the fluxes from the geometry, (18) gives $f=79.5/335.1+0.513=0.75$, and (19) gives $j_M/j_S=2(0.75/0.25)=6.0$, the ratio $K_M/K_S$ put in.

The free surface sinks by 25.8 Å. An observer who takes it as fixed finds an apparent marker displacement of $79.5+25.8=105.3$ Å and infers $f=0.827$. The flux ratio then appears to be 9.56, which is 59% above the true value. The amplification follows from differentiating the logarithm of (19):

$$\frac{d(N_M/N_S)}{N_M/N_S}=\frac{df}{f(1-f)}.$$

At $f=0.75$ the factor $1/[f(1-f)]$ is 5.3. The shift of 0.077 in $f$ would give 41% to first order. For a finite shift $\delta$, (19) gives the relative change exactly as $\delta/[f(1-f-\delta)]$, which is $0.077/[0.75(0.173)]$, or 59%. The expression has meaning only for $\delta<1-f$. The model contraction is mild: for Ni$_2$Si it is about 9 Å$^3$ per formula unit, so $\delta=\alpha+\beta-1\approx0.28$. The same misreading at $f=0.75$ would then give an apparent $f$ above 1, for which (19) yields no meaningful ratio.

At the final time $j_M=1.79\times10^{-3}$ and $j_S=2.98\times10^{-4}$ atoms Å$^{-2}$ s$^{-1}$. In the substrate frame the upward fluxes are $J_M=-1.22\times10^{-3}$ and $J_S=5.81\times10^{-4}$ in the same unit. Their magnitudes have the ratio 2.11, not 6. By (17) this ratio is $a\beta/[b(1-\beta)]$, the same expression as in (20), because the two frames coincide when the marker is stationary.

For the comparison in the opening paragraph, growth was integrated numerically from a 1 Å seed layer with the marker inside it. The coefficients $(K_M,K_S)=(0.6,0.1)$ and $(0.2,0.3)$ atoms Å$^{-1}$ s$^{-1}$ have the same $\kappa$. Both give $L=335.1$ Å, but the marker shifts are $+79.3$ and $-87.8$ Å. The first differs slightly from 79.5 Å because the seed was not grown during the run. The numerical output follows the text.

## What each derivation assumes

Both derivations use fixed area, constant volumes, fixed composition, insoluble end phases and a marker that follows the lattice. They differ in what they require of the compound's interior.

The interface derivation takes one lattice velocity for the whole layer. In return it gives instantaneous rates and shows where each element is consumed. The counting derivation does not ask where new compound forms. A formula unit created inside the layer, below the marker, still needs $a$ metal atoms to cross the marker; one created above it needs $b$ silicon atoms. Equations (1)–(6) survive, with $N_M$ and $N_S$ evaluated at the marker plane.

What is lost is the uniformity of the separate fluxes. If $v$ varies with $z$, (10) gives

$$\frac{1}{a}\frac{\partial j_M}{\partial z}=\frac{1}{\Omega}\frac{\partial v}{\partial z},\qquad \frac{1}{b}\frac{\partial j_S}{\partial z}=-\frac{1}{\Omega}\frac{\partial v}{\partial z}.$$

Their sum vanishes, so $j_M/a+j_S/b$ remains uniform although its two parts do not. The marker then reports the flux ratio at its own plane, and a marker elsewhere may report another. A numerical column in which formula units were inserted at random positions, with the crossings each insertion requires counted at one marker, reproduced the displacement relation in this case.

The shared assumptions can fail in ways that counting makes explicit:

- If the marker slips upward by $s$ relative to the lattice, it passes compound that was built by silicon transport but now lies below the marker, where it is credited to metal. With $N_M$ still counted relative to the lattice, $x_S=\Omega N_M/a+s$, and the inferred $f$ is too large by $s/L$.
- If voids of total thickness $h$ form below the marker, they lift it by $h$ without adding compound. With $L$ counting dense compound, (18) overestimates $f$ by $h/L$.
- If metal dissolves in the silicon, $N_M$ exceeds $ax_S/\Omega$ by the dissolved amount, and (1) underestimates the metal transport.

Finally, the marker measures net transfer averaged over its area. This represents the whole layer only if that area contains grains and grain boundaries in their usual proportions. Even then it does not distinguish diffusion through grains from diffusion along their boundaries: both enter $N_M$ and $N_S$ in the same way.

## Computed results

```
Compound: a = 2, b = 1 (atoms per formula unit)
V_M = 11.0, V_S = 20.0, Omega = 39.0 angstrom^3
Volume change per formula unit = -3.0 angstrom^3
Initial metal film = 400.0 angstrom; time = 3600 s
K_M = 0.60, K_S = 0.10 atoms/(angstrom s)
alpha = 0.5641, beta = 0.5128 (dimensionless)
Compound thickness L = 335.14 angstrom
Compound thickness L = 633.33 bohr
Marker fraction f = 0.7500 (dimensionless)
Compound below marker x_S = 251.36 angstrom
Compound above marker = 83.79 angstrom
Metal fluence N_M = 12.8901 atoms/angstrom^2
Silicon fluence N_S = 2.1483 atoms/angstrom^2
Silicon interface position = -171.87 angstrom
Marker displacement z_m = 79.49 angstrom
Marker displacement z_m = 150.21 bohr
Additive-volume estimate of z_m = 98.82 angstrom
Free-surface displacement = -25.78 angstrom
Marker depth below surface = 294.73 angstrom
Unreacted metal left = 210.95 angstrom
Final lattice-frame j_M = 1.7903e-03 atoms/(angstrom^2 s)
Final lattice-frame j_S = 2.9838e-04 atoms/(angstrom^2 s)
Final growth rate dL/dt = 0.04655 angstrom/s
Final marker velocity = 0.01104 angstrom/s
Final substrate-frame J_M = -1.2241e-03 atoms/(angstrom^2 s)
Final substrate-frame J_S = 5.8146e-04 atoms/(angstrom^2 s)
Recovered j_M/j_S = 6.000 (dimensionless)
Fixed-surface error: inferred f = 0.8269 (dimensionless)
Fixed-surface error: j_M/j_S = 9.556 (dimensionless)
Stationary marker: j_M/j_S = 2.1053 (dimensionless)
Comparison runs, 1 angstrom seed layer, equal K_M/a + K_S/b:
  K_M=0.6, K_S=0.1: L = 335.14, shift = 79.25 angstrom
  K_M=0.2, K_S=0.3: L = 335.14, shift = -87.82 angstrom
```
